# The Breit–Rabi formula

The Breit–Rabi formula gives the energies of the hyperfine sublevels of an atom with electronic angular momentum $J=1/2$ in a static magnetic field. The derivation splits the Hamiltonian into blocks of order one and two and diagonalises each block.

## 1. Premises and conventions

Angular momenta are measured in units of $\hbar$. The electronic angular momentum is $\mathbf J$, the nuclear spin is $\mathbf I$, and their sum is $\mathbf F=\mathbf I+\mathbf J$. Components of $\mathbf I$ commute with components of $\mathbf J$. For any angular momentum $\mathbf j$ the ladder operators $j_\pm=j_x\pm ij_y$ act with Condon–Shortley phases:

$$j_\pm|j,m_j\rangle=\sqrt{j(j+1)-m_j(m_j\pm1)}\;|j,m_j\pm1\rangle .\tag{1}$$

The premises are these.

- **P1.** The electrons occupy one fine-structure level with $J=1/2$, and the nucleus has a fixed spin $I\ge 1/2$. Couplings to other electronic or nuclear levels are omitted. The state space has dimension $2(2I+1)$ and is spanned by the product states $|m_J,m_I\rangle$.
- **P2.** The hyperfine interaction is invariant under joint rotations of electrons and nucleus, and it does not depend on the field.
- **P3.** The field is static and uniform, $\mathbf B=B\hat{\mathbf z}$ with $B\ge0$. It couples through the energy $-\boldsymbol\mu\cdot\mathbf B$, where $\boldsymbol\mu$ is the sum of the electronic and nuclear magnetic moments. Terms of the Hamiltonian quadratic in $B$ are omitted.

By the Wigner–Eckart theorem, a vector operator restricted to one multiplet is proportional to the angular momentum of that multiplet. Under P1 each moment is therefore fixed by one number:

$$\boldsymbol\mu_J=-g_J\mu_B\mathbf J,\qquad \boldsymbol\mu_I=-g_I\mu_B\mathbf I .\tag{2}$$

Here $\mu_B=\tfrac12 e\hbar/m_e>0$ is the Bohr magneton. Both $g$ factors are referred to $\mu_B$, and both definitions carry a minus sign. A nuclear moment parallel to $\mathbf I$ thus has $g_I<0$. If the same moment is written as $g_I'\mu_N\mathbf I$ with the nuclear magneton $\mu_N=\mu_Bm_e/m_p$, then $g_I=-g_I'm_e/m_p$.

## 2. The Hamiltonian

### Hyperfine term

Adding $J=1/2$ to $I$ gives two multiplets, $F=I+1/2$ and $F=I-1/2$, each occurring once. By P2 and Schur's lemma the hyperfine interaction is a constant on each multiplet and does not connect them. It is therefore specified by two numbers.

Squaring $\mathbf F=\mathbf I+\mathbf J$ gives the eigenvalues of the scalar product:

$$\mathbf I\cdot\mathbf J=\tfrac12\left[F(F+1)-I(I+1)-\tfrac34\right]=\begin{cases}I/2, & F=I+\tfrac12,\\ -(I+1)/2, & F=I-\tfrac12.\end{cases}\tag{3}$$

The two values differ, so any pair of multiplet energies can be written as a constant plus $A\,\mathbf I\cdot\mathbf J$. This defines the hyperfine constant $A$, an energy, taken to be nonzero. Under P1 and P2 no further hyperfine operator is needed.

The additive constant is set to zero. The multiplets contain $2I+2$ and $2I$ states, and

$$(2I+2)\,\frac I2-2I\,\frac{I+1}{2}=0 ,$$

so this choice puts the zero of energy at the centre of gravity of the zero-field levels. By (3), the zero-field energy of $F=I+1/2$ minus that of $F=I-1/2$ is

$$W=AK,\qquad K\equiv I+\tfrac12 .\tag{4}$$

The splitting $W$ has the sign of $A$.

### Zeeman term

P3 and (2) give the Zeeman energy $\mu_BB(g_JJ_z+g_II_z)$. The full Hamiltonian is

$$H=A\,\mathbf I\cdot\mathbf J+\mu_BB\,(g_JJ_z+g_II_z).\tag{5}$$

Substitute $I_z=F_z-J_z$ and define the dimensionless field

$$x=\frac{(g_J-g_I)\mu_BB}{W}.\tag{6}$$

The Hamiltonian becomes

$$H=A\,\mathbf I\cdot\mathbf J+g_I\mu_BB\,F_z+Wx\,J_z .\tag{7}$$

## 3. Reduction to blocks

Inserting $j_x=(j_++j_-)/2$ and $j_y=(j_+-j_-)/2i$ for both angular momenta gives

$$\mathbf I\cdot\mathbf J=I_zJ_z+\tfrac12\,(I_+J_-+I_-J_+).\tag{8}$$

The first term is diagonal in the product basis. Each of the other two raises one projection by one unit and lowers the other by one unit, which leaves

$$m=m_J+m_I$$

unchanged. The two field terms of (7) are diagonal. Hence $[H,F_z]=0$, and $H$ has no matrix element between states of different $m$.

The quantum number $m$ runs in unit steps from $-K$ to $K$. Since $m_J=\pm1/2$ and $|m_I|\le I$, there are two cases.

- For $m=\pm K$ there is one product state, $|\pm\tfrac12,\pm I\rangle$. These two states are called the stretched states.
- For each of the $2I$ values with $|m|\le K-1$ there are two product states,

$$|a\rangle=|+\tfrac12,\,m-\tfrac12\rangle,\qquad |b\rangle=|-\tfrac12,\,m+\tfrac12\rangle .\tag{9}$$

The count is $2+2\cdot2I=2(2I+1)$, the dimension of the state space. The eigenvalue problem has been reduced to two blocks of order one and $2I$ blocks of order two.

## 4. The stretched states

In $|+\tfrac12,+I\rangle$ both projections are maximal, so $I_+$ and $J_+$ annihilate the state. In $|-\tfrac12,-I\rangle$ both are minimal, so $I_-$ and $J_-$ annihilate it. In either case the ladder terms of (8) give zero and $\mathbf I\cdot\mathbf J=I/2$. By (3), both states belong to $F=I+1/2$. They are eigenstates of (5) at every field, with

$$E(m=\pm K)=\frac{AI}{2}\pm\left(\frac{g_J}{2}+g_II\right)\mu_BB .\tag{10}$$

These energies are linear in $B$.

For comparison with the other blocks, use (7) with $F_z=m$ and $J_z=\pm1/2$. Equation (4) gives $AI/2=-A/4+W/2$, so

$$E(m=\pm K)=-\frac A4+g_I\mu_BmB+\frac W2\,(1\pm x).\tag{11}$$

In (10) and (11) the sign $\pm$ is the sign of $m$.

## 5. The blocks of order two

### Matrix elements

The diagonal elements of $\mathbf I\cdot\mathbf J$ come from $I_zJ_z$:

$$\langle a|\mathbf I\cdot\mathbf J|a\rangle=\tfrac12\left(m-\tfrac12\right)=-\tfrac14+\tfrac m2,$$

$$\langle b|\mathbf I\cdot\mathbf J|b\rangle=-\tfrac12\left(m+\tfrac12\right)=-\tfrac14-\tfrac m2 .$$

The off-diagonal element comes from $I_+J_-$, which takes $|a\rangle$ to $|b\rangle$. By (1), $J_-$ contributes a factor 1, and $I_+$ contributes

$$\sqrt{I(I+1)-\left(m-\tfrac12\right)\left(m+\tfrac12\right)}=\sqrt{\left(I+\tfrac12\right)^2-m^2}.$$

The element is real, so Hermiticity gives

$$\langle b|\mathbf I\cdot\mathbf J|a\rangle=\langle a|\mathbf I\cdot\mathbf J|b\rangle=\tfrac12\sqrt{K^2-m^2}.$$

In the same basis $F_z$ is $m$ times the unit matrix, and $J_z$ is diagonal with entries $+1/2$ and $-1/2$. Define

$$u=\frac mK=\frac{m}{I+\tfrac12},\qquad |u|<1 .$$

Then $Am=Wu$ and $A\sqrt{K^2-m^2}=W\sqrt{1-u^2}$. Collecting the terms of (7) gives the block

$$H_m=\left(-\frac A4+g_I\mu_BmB\right)\mathbb 1+\frac W2\,M,\qquad M=\begin{pmatrix}x+u&\sqrt{1-u^2}\\ \sqrt{1-u^2}&-(x+u)\end{pmatrix}.\tag{12}$$

### Eigenvalues

The multiple of the unit matrix shifts both eigenvalues equally, so it suffices to diagonalise $M$. Its characteristic equation is

$$\det(M-\lambda\mathbb 1)=\lambda^2-(x+u)^2-(1-u^2)=0 .$$

The roots are $\lambda=\pm R$, with $R$ the positive square root

$$R=\sqrt{(x+u)^2+1-u^2}=\sqrt{1+2ux+x^2}.\tag{13}$$

The two energies of the block are

$$E_\pm(m)=-\frac A4+g_I\mu_BmB\pm\frac W2R .\tag{14}$$

### Labels

At $B=0$ one has $R=1$, and (14) gives

$$E_+=-\frac A4+\frac W2=\frac{AI}{2},\qquad E_-=-\frac A4-\frac W2=-\frac{A(I+1)}{2}.$$

Comparison with (3) assigns $E_+$ to $F=I+1/2$ and $E_-$ to $F=I-1/2$.

The first form of (13) shows that $R\ge\sqrt{1-u^2}>0$. The two levels of a block therefore do not meet at any field, and each can be followed continuously from $B=0$. This defines the label $F$ at nonzero field: it names the multiplet from which the level starts.

For $x\ne0$ the label is not an eigenvalue. Within a block, $\mathbf F^2$ is a linear function of $M$ taken at $x=0$, and that matrix fails to commute with the term $xJ_z$ because its off-diagonal element is nonzero.

## 6. The result

By (4), $A/4=W/[2(2I+1)]$, and by the definition of $u$, $2ux=4mx/(2I+1)$. Inserting both in (14) gives the **Breit–Rabi formula**, for $|m|\le I-1/2$:

$$\boxed{E\left(F=I\pm\tfrac12,\,m\right)=-\frac{W}{2(2I+1)}+g_I\mu_BmB\pm\frac W2\sqrt{1+\frac{4mx}{2I+1}+x^2}}\tag{15}$$

with

$$W=A\left(I+\tfrac12\right),\qquad x=\frac{(g_J-g_I)\mu_BB}{W}.$$

For the stretched states, $F=I+1/2$ and $m=\pm(I+1/2)$, equation (11) has the form of (15) with the upper sign in front of the root and the replacement

$$\sqrt{1+\frac{4mx}{2I+1}+x^2}\;\longrightarrow\;1\pm x\qquad\text{for } m=\pm\left(I+\tfrac12\right).\tag{16}$$

The replacement is needed because the radicand is then $(1\pm x)^2$, whose positive root is $|1\pm x|$. For $m=-K$ and $x>1$ the positive root would give $x-1$ in place of $1-x$, and would displace the level by $W(x-1)$ from the eigenvalue (10).

No expansion in $B$ was made, and no sign of $A$, $g_J$ or $g_I$ was used. Equations (15) and (16) hold for every $x$ under P1–P3.

**Sum rule.** Add all $2(2I+1)$ energies. The constant terms give $-W$. The terms in $g_I$ cancel between $m$ and $-m$. The roots cancel within each block of order two. The last terms of the stretched states give $\tfrac W2(1+x)+\tfrac W2(1-x)=W$. The total is zero, so the centre of gravity does not move with the field.

## 7. Eigenstates and magnetic moments

For a block of order two define an angle $\theta$, with $0<\theta<\pi$, by

$$\cos\theta=\frac{x+u}{R},\qquad \sin\theta=\frac{\sqrt{1-u^2}}{R}.\tag{17}$$

Equation (13) ensures that the squares add to one. Then

$$M=R\begin{pmatrix}\cos\theta&\sin\theta\\ \sin\theta&-\cos\theta\end{pmatrix}.$$

The subtraction formulas for sine and cosine show that this matrix multiplies the column $(\cos\frac\theta2,\ \sin\frac\theta2)$ by $R$, and the column $(-\sin\frac\theta2,\ \cos\frac\theta2)$ by $-R$. The normalised eigenstates belonging to $E_\pm$ are therefore

$$|+,m\rangle=\cos\tfrac\theta2\,|a\rangle+\sin\tfrac\theta2\,|b\rangle,\qquad |-,m\rangle=-\sin\tfrac\theta2\,|a\rangle+\cos\tfrac\theta2\,|b\rangle .\tag{18}$$

The weight of $|b\rangle$ in $|+,m\rangle$ equals the weight of $|a\rangle$ in $|-,m\rangle$:

$$p_m=\sin^2\tfrac\theta2=\frac12\left(1-\frac{x+u}{R}\right).\tag{19}$$

At zero field $p_m=(1-u)/2$ and $1-p_m=(1+u)/2$. These are the squared Clebsch–Gordan coefficients for adding $1/2$ to $I$.

Since $J_z$ is $+1/2$ on $|a\rangle$ and $-1/2$ on $|b\rangle$, equation (18) gives

$$\langle J_z\rangle=\pm\tfrac12\cos\theta,\qquad \langle I_z\rangle=m\mp\tfrac12\cos\theta .$$

By (2), the magnetic moment along the field is

$$\langle\mu_z\rangle=-\mu_B\left[g_Im\pm\tfrac12(g_J-g_I)\cos\theta\right].\tag{20}$$

The same expression follows from the energies. Equation (13) gives $dR/dx=(x+u)/R=\cos\theta$, and (6) gives $W\,dx/dB=(g_J-g_I)\mu_B$. Differentiating (14) then yields $\langle\mu_z\rangle=-dE_\pm/dB$, as the Hellmann–Feynman theorem requires. For the stretched states, (10) gives the constant moments $\mp(g_J/2+g_II)\mu_B$ for $m=\pm K$.

## 8. Weak, intermediate and strong fields

From here on take $A>0$ and $g_J>g_I$, so that $W>0$ and $x\ge0$. Write $x=B/B_W$, with

$$B_W=\frac{W}{(g_J-g_I)\mu_B}.\tag{21}$$

For $|u|<1$ the radicand in (13) vanishes at the complex points $x=-u\pm i\sqrt{1-u^2}$, both of modulus one. These are the branch points of $R$. Hence the series of $R$ in powers of $x$ converges for $B<B_W$, and the series in powers of $1/x$ converges for $B>B_W$.

### Weak field

Apply $\sqrt{1+\epsilon}=1+\epsilon/2-\epsilon^2/8+\dots$ with $\epsilon=2ux+x^2$:

$$R=1+ux+\tfrac12(1-u^2)\,x^2+O(x^3).\tag{22}$$

Let $E_F$ be the zero-field energy of the multiplet. Then (14) becomes

$$E_\pm(m)=E_F+g_F\mu_BmB\pm\frac W4\,(1-u^2)\,x^2+O(Wx^3),\tag{23}$$

where the terms linear in $B$ have been collected in

$$g_F=g_I\pm\frac{g_J-g_I}{2I+1}\qquad\text{for } F=I\pm\tfrac12 .\tag{24}$$

To first order each multiplet splits into equally spaced sublevels. The second-order term raises the upper level of each block and lowers the lower level by the same amount. It vanishes at $u=\pm1$, where (23) reproduces (10).

### Intermediate field

The separation of the two levels of a block is $E_+-E_-=WR$. For $m\ge0$ it increases with the field. For $m<0$ the first form of (13) shows that it passes through a minimum:

$$(E_+-E_-)_{\min}=W\sqrt{1-u^2}\qquad\text{at } x=-u .\tag{25}$$

At this field the diagonal elements of (12) are equal, $\theta=\pi/2$ and $p_m=1/2$. The two levels form an avoided crossing, and their separation has zero slope in $B$.

### Strong field

The diagonal elements of (5) in the product basis are

$$D(m_J,m_I)=A\,m_Jm_I+\mu_BB\,(g_Jm_J+g_Im_I).\tag{26}$$

By (12), the elements for $|a\rangle$ and $|b\rangle$ are also given by (14) with $R$ replaced by $x+u$. Subtracting gives

$$E_+(m)=D\left(+\tfrac12,\,m-\tfrac12\right)+\delta_m,\qquad E_-(m)=D\left(-\tfrac12,\,m+\tfrac12\right)-\delta_m ,\tag{27}$$

with the shift

$$\delta_m=\frac W2\,(R-x-u)=\frac W2\,\frac{1-u^2}{R+x+u}.\tag{28}$$

The second form uses $R^2-(x+u)^2=1-u^2$. Comparison with (19) gives $p_m=\delta_m/(WR)$. For $x>1$ one has $R>x+u>0$, so that

$$0<\delta_m<\frac{W(1-u^2)}{4(x+u)}.\tag{29}$$

Both $\delta_m$ and $p_m$ therefore tend to zero as $x\to\infty$, and to leading order

$$\delta_m\simeq\frac{W(1-u^2)}{4x}=\frac{A^2(K^2-m^2)}{4(g_J-g_I)\mu_BB}.\tag{30}$$

In this limit, the hyperfine Paschen–Back limit, the eigenstates are the product states and the energies are (26). The levels connect to it as follows.

- The $2I+1$ levels with $F=I+1/2$ and $m>-K$ go to $m_J=+1/2$, $m_I=m-1/2$.
- The $2I$ levels with $F=I-1/2$ go to $m_J=-1/2$, $m_I=m+1/2$.
- The stretched level $m=-K$ has $m_J=-1/2$, $m_I=-I$ at every field, and completes the second group.

The zero-field multiplets of $2I+2$ and $2I$ states thus regroup into two sets of $2I+1$ states.

## 9. Numerical illustration: a model alkali atom at 83 mT

Take a model alkali atom with $J=1/2$ and the following assumed parameters: nuclear spin $I$ = 1, hyperfine constant $A/h$ = 150 MHz, $g_J$ = 2 and $g_I$ = −0.0004. The field is $B$ = 83 mT. All results below are those of the model.

**Scales.** With $K=3/2$, equation (4) gives $W/h$ = 225 MHz, and (21) gives $B_W$ = 8.04 mT. The Zeeman scale is $\mu_BB/h$ = 1161.69 MHz, and $x$ = 10.328. Since $x>1$, the strong-field results of Section 8 apply.

**Levels.** There are two stretched states and two blocks of order two. The blocks have $m=\pm1/2$ and $u=\pm1/3$, so their roots are

$$R_{\pm1/2}=\sqrt{1\pm\tfrac23x+x^2}.$$

Numerically, $R_{1/2}$ = 10.703 and $R_{-1/2}$ = 10.039. For $m=-3/2$, rule (16) supplies the negative factor $1-x$ = −9.328.

The table numbers the six levels in order of increasing energy. The energies $E$ come from (15) and (16), the diagonal elements $D$ from (26), and the moments from (20) and (10). The pair $(m_J,m_I)$ names the product state reached in the strong-field limit.

| Level | $(F,m)$ | $(m_J,m_I)$ | $E/h$ (MHz) | $D/h$ (MHz) | $\langle\mu_z\rangle/\mu_B$ |
|---|---|---|---|---|---|
| 1 | $(1/2,\,+1/2)$ | $(-1/2,\,+1)$ | -1241.83 | -1237.15 | 0.9965 |
| 2 | $(1/2,\,-1/2)$ | $(-1/2,\,0)$ | -1166.68 | -1161.69 | 0.9956 |
| 3 | $(3/2,\,-3/2)$ | $(-1/2,\,-1)$ | -1086.22 | -1086.22 | 0.9996 |
| 4 | $(3/2,\,-1/2)$ | $(+1/2,\,-1)$ | 1092.14 | 1087.15 | -0.9960 |
| 5 | $(3/2,\,+1/2)$ | $(+1/2,\,0)$ | 1166.37 | 1161.69 | -0.9961 |
| 6 | $(3/2,\,+3/2)$ | $(+1/2,\,+1)$ | 1236.22 | 1236.22 | -0.9996 |

**Distance from the Paschen–Back limit.** For the stretched levels 3 and 6, $E=D$. For the others, (28) gives $\delta_{1/2}/h$ = 4.68 MHz and $\delta_{-1/2}/h$ = 4.99 MHz. The leading term (30) is the same for both blocks, 4.84 MHz, and lies between these two values. The weights (19) are $p_{1/2}$ = 0.00194 and $p_{-1/2}$ = 0.00221. Each mixed eigenstate thus contains its second product state with a weight below one percent.

**Intervals.** Define $\nu_{jk}=(E_k-E_j)/h$ for levels $j$ and $k$ of the table. Equations (26) and (27) give

$$h\nu_{12}=\frac A2-g_I\mu_BB+\delta_{1/2}-\delta_{-1/2},$$

$$h\nu_{23}=\frac A2-g_I\mu_BB+\delta_{-1/2},$$

$$h\nu_{16}=A+g_J\mu_BB+\delta_{1/2}.$$

The values are $\nu_{12}$ = 75.15 MHz, $\nu_{23}$ = 80.46 MHz and $\nu_{16}$ = 2478.06 MHz. Without the shifts $\delta_m$, the first two would both equal 75.46 MHz. The unequal spacing of the three lowest levels therefore comes from the off-diagonal element in (12).

**Field dependence of the intervals.** Differentiating (28) and using (19) gives $d\delta_m/dB=-(g_J-g_I)\mu_B\,p_m$. Hence

$$h\frac{d\nu_{12}}{dB}=\mu_B\left[-g_I+(g_J-g_I)(p_{-1/2}-p_{1/2})\right],$$

$$h\frac{d\nu_{23}}{dB}=\mu_B\left[-g_I-(g_J-g_I)\,p_{-1/2}\right],$$

$$h\frac{d\nu_{16}}{dB}=\mu_B\left[g_J-(g_J-g_I)\,p_{1/2}\right].$$

The slopes are 13.1 kHz/mT for $\nu_{12}$, −56.3 kHz/mT for $\nu_{23}$ and 27.9 MHz/mT for $\nu_{16}$. Levels 1, 2 and 3 share the limiting value $m_J=-1/2$, so the term $g_J\mu_BBm_J$ of (26) cancels from their intervals. Levels 1 and 6 have opposite $m_J$, and the term remains. At 83 mT the slopes of $\nu_{12}$ and $\nu_{23}$ in the model are each smaller in magnitude than one hundredth of the slope of $\nu_{16}$.